# Buckling Stress of a Clamped Delaminated Film Strip: a program that tests the result

```python
"""
Buckling of a debonded film strip, clamped along both edges.
Result under test: sigma_c = (pi^2/12) * Ebar * (h/b)^2, Ebar = E/(1-nu^2),
for buckling that is uniform along the strip.
h: film thickness, b: half-width, E: Young modulus, nu: Poisson ratio,
D: bending stiffness, N: compressive force per length (positive in compression),
q: wavenumber along the strip, r: stress along strip / stress across strip.
Also tested: wavy buckling, shear correction, compliance of the clamped edge.
The wavy mode moves parts of the film downwards, so its thresholds hold only
with a gap beneath the film, not for a film resting on its substrate.
Units inside the program: nm and GPa.
"""
import numpy as np
import sympy as sp
from numpy.polynomial import Polynomial, Legendre
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar

pi = np.pi

# Example inputs: rough typical values for a sputtered TaN film
E, nu = 300.0, 0.25
h, b = 50.0, 1000.0
film_stress = 2.0
E_substrate = 100.0            # plane-strain modulus, round value
mismatch, heating = 3e-6, 100.0


def sigma_formula(thickness, half_width):
    return pi**2 / 12 * E / (1 - nu**2) * (thickness / half_width)**2


# Film moduli from three-dimensional Hooke compliance with zero normal stress
compliance = (np.eye(3) * (1 + nu) - nu * np.ones((3, 3))) / E
film_stiffness = np.linalg.inv(compliance[:2, :2])
Ebar = film_stiffness[0, 0]
biaxial = film_stiffness[0, 0] + film_stiffness[0, 1]
assert np.isclose(Ebar, E / (1 - nu**2), rtol=1e-12)
assert np.isclose(biaxial, E / (1 - nu), rtol=1e-12)


def bending_stiffness(thickness):
    x, weight = np.polynomial.legendre.leggauss(6)
    z = x * thickness / 2
    return np.sum(weight * Ebar * z**2) * thickness / 2


D = bending_stiffness(h)
assert np.isclose(D, Ebar * h**3 / 12, rtol=1e-12)


def strip_matrices(half_width, elements=40):
    """Hermite elements: integrals of f*f, f'*f' and f''*f'' over the width."""
    L = 2 * half_width / elements
    x, weight = np.polynomial.legendre.leggauss(5)
    local = np.zeros((3, 4, 4))
    for t, wt in zip((x + 1) / 2, weight / 2):
        f = np.array([1 - 3*t**2 + 2*t**3, L*(t - 2*t**2 + t**3),
                      3*t**2 - 2*t**3, L*(t**3 - t**2)])
        f1 = np.array([-6*t + 6*t**2, L*(1 - 4*t + 3*t**2),
                       6*t - 6*t**2, L*(3*t**2 - 2*t)]) / L
        f2 = np.array([-6 + 12*t, L*(-4 + 6*t),
                       6 - 12*t, L*(6*t - 2)]) / L**2
        for m, g in enumerate((f, f1, f2)):
            local[m] += wt * L * np.outer(g, g)
    size = 2 * (elements + 1)
    total = np.zeros((3, size, size))
    for e in range(elements):
        s = slice(2 * e, 2 * e + 4)
        total[:, s, s] += local
    return total


def thresholds(matrices, q=0.0, r=0.0, edge_length=0.0):
    """Ordered values of N/D; edge_length = D * rotation per edge moment."""
    m0, m1, m2 = matrices
    A = m2 + 2 * q**2 * m1 + q**4 * m0
    B = m1 + r * q**2 * m0
    size = len(A)
    if edge_length > 0:
        A[1, 1] += 1 / edge_length
        A[-1, -1] += 1 / edge_length
        keep = [i for i in range(size) if i not in (0, size - 2)]
    else:
        keep = list(range(2, size - 2))
    return eigh(A[np.ix_(keep, keep)], B[np.ix_(keep, keep)],
                eigvals_only=True)


def sigma_numeric(thickness, half_width):
    value = thresholds(strip_matrices(half_width))[0]
    return value * bending_stiffness(thickness) / thickness


# Threshold, next mode and scaling
unit = strip_matrices(1.0)
straight = thresholds(unit)
odd_root = brentq(lambda x: np.sin(x) - x * np.cos(x), 4.0, 4.7)
assert np.isclose(straight[0], pi**2, rtol=1e-5)
assert np.isclose(straight[1], odd_root**2, rtol=1e-4)
sigma_c = sigma_formula(h, b)
sigma_fem = sigma_numeric(h, b)
sigma_thick = sigma_numeric(2 * h, b)
sigma_wide = sigma_numeric(h, 2 * b)
power_h = np.log2(sigma_thick / sigma_fem)
power_b = np.log2(sigma_wide / sigma_fem)
assert np.isclose(sigma_fem, sigma_c, rtol=1e-5)
assert abs(power_h - 2) < 1e-4 and abs(power_b + 2) < 1e-4
b_critical = pi * h * np.sqrt(Ebar / (12 * film_stress))
assert np.isclose(sigma_numeric(h, b_critical), film_stress, rtol=1e-5)

# Independent mechanics: chain with exact lengths and angles
moving = 30
spacing = 2 * b / (moving + 2)
stretch = Ebar * h


def chain_energy(z_moving, force):
    z = np.concatenate(([0, 0], z_moving, [0, 0]))
    dz = np.diff(z)
    rest = spacing / (1 - force / stretch)
    lengths = np.hypot(spacing, dz)
    angles = np.arctan2(dz, spacing)
    return (0.5 * stretch * np.sum((lengths - rest)**2) / rest
            + 0.5 * D / spacing * np.sum(np.diff(angles)**2))


def chain_hessian(force, step=0.005):
    H = np.zeros((moving, moving))
    shifts = step * np.eye(moving)
    for i in range(moving):
        for j in range(i + 1):
            u, v = shifts[i], shifts[j]
            H[i, j] = H[j, i] = (
                chain_energy(u + v, force) - chain_energy(u - v, force)
                - chain_energy(v - u, force) + chain_energy(-u - v, force)
            ) / (4 * step**2)
    return H


trial_force = 0.5 * h
H_free = chain_hessian(0.0)
H_drop = (H_free - chain_hessian(trial_force)) / trial_force
sigma_chain = eigh(H_free, H_drop, eigvals_only=True)[0] / h
# The finite link length gives an error of about 0.3 percent
assert abs(sigma_chain / sigma_c - 1) < 0.005

# Modes wavy along the strip; lengths are in units of b
q_small = 0.05
slopes = {}
for r in (0.0, 0.5, 1.0):
    slopes[r] = (thresholds(unit, q_small, r)[0] - straight[0]) / q_small**2
    assert abs(slopes[r] - (2 - 3 * r)) < 0.02
for r in (0.0, nu, 0.5):
    for q in np.linspace(0.1, 6, 30):
        assert thresholds(unit, q, r)[0] > straight[0]


def biaxial_root(q):
    p = brentq(lambda x: x*np.sin(x) + q*np.tanh(q)*np.cos(x), pi/2, pi)
    return p**2 + q**2


wavy = minimize_scalar(biaxial_root, bounds=(0.05, 3), method="bounded")
wavy_fem = minimize_scalar(lambda q: thresholds(unit, q, 1.0)[0],
                           bounds=(0.05, 3), method="bounded")
assert np.isclose(wavy.fun, wavy_fem.fun, rtol=1e-5)
assert wavy.fun < 0.99 * pi**2
sigma_biaxial = wavy.fun * D / (h * b**2)
b_biaxial = np.sqrt(wavy.fun * D / (h * film_stress))


# Shear correction checked with separate deflection and rotation fields
def shear_threshold(S, count=12):
    x, weight = np.polynomial.legendre.leggauss(40)
    basis = [Polynomial([1, 0, -1]) * Legendre.basis(n).convert(kind=Polynomial)
             for n in range(count)]
    f = np.array([g(x) for g in basis])
    f1 = np.array([g.deriv()(x) for g in basis])
    ff, dd, df = (f*weight) @ f.T, (f1*weight) @ f1.T, (f1*weight) @ f.T
    A = np.block([[S * dd, -S * df], [-S * df.T, dd + S * ff]])
    B = np.zeros_like(A)
    B[:count, :count] = dd
    return 1 / eigh(B, A, eigvals_only=True)[-1]


for S in (50.0, 500.0):
    assert np.isclose(shear_threshold(S), pi**2 / (1 + pi**2 / S), rtol=1e-6)
shear_modulus = E / (2 * (1 + nu))
sigma_shear = sigma_c / (1 + sigma_c / (5 / 6 * shear_modulus))

# Half-plane under unit sinusoidal pressure: stress field, then displacement
y, z, k, Es, v = sp.symbols("y z k Es v", positive=True)
airy = (1 + k * z) * sp.exp(-k * z) * sp.cos(k * y) / k**2
lap = sp.diff(airy, y, 2) + sp.diff(airy, z, 2)
assert sp.simplify(sp.diff(lap, y, 2) + sp.diff(lap, z, 2)) == 0
assert sp.simplify(sp.diff(airy, y, z).subs(z, 0)) == 0
s_zz, s_yy = sp.diff(airy, y, 2), sp.diff(airy, z, 2)
assert sp.simplify(s_zz.subs(z, 0) + sp.cos(k * y)) == 0
strain = ((s_zz - v / (1 - v) * s_yy) / Es).subs(y, 0)
strain_value = sp.lambdify((z, k, Es, v), strain, "numpy")
for case in ((1.0, 1.0, 0.25), (0.7, 3.0, 0.1), (2.5, 0.4, 0.4)):
    # The strain has decayed by a factor of about exp(-60) at the upper limit
    sink = -quad(strain_value, 0, 60 / case[0], args=case,
                 epsabs=1e-12, epsrel=1e-11, limit=200)[0]
    assert np.isclose(sink, 2 / (case[0] * case[1]), rtol=1e-8)

# Order-of-magnitude edge compliance, then both effects together
edge = (2 * D / E_substrate)**(1 / 3)
ratio = edge / b
edge_root = brentq(lambda x: np.sin(x) + x * ratio * np.cos(x), pi/2, pi)
assert np.isclose(thresholds(unit, edge_length=ratio)[0], edge_root**2,
                  rtol=1e-5)
sigma_edge = edge_root**2 * D / (h * b**2)
both = minimize_scalar(lambda q: thresholds(unit, q, 1.0, ratio)[0],
                       bounds=(0.05, 3), method="bounded")
sigma_both = both.fun * D / (h * b**2)
thermal_stress = biaxial * mismatch * heating


def show(label, value, unit_name="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit_name}".rstrip())


def percent(value):
    return 100 * (value / sigma_c - 1)


show("Young modulus E (rough, TaN)", E, "GPa", 0)
show("Poisson ratio nu (rough)", nu, "", 2)
show("film thickness h", h, "nm", 0)
show("strip half-width b", b, "nm", 0)
show("equi-biaxial film compression (rough)", film_stress, "GPa", 1)
show("plane-strain modulus Ebar", Ebar, "GPa", 1)
print(f"bending stiffness D: {D:.4e} GPa nm^3")
show("thickness ratio h/b", h / b, "", 3)
show("coefficient pi^2/12", pi**2 / 12)
show("straight-mode buckling stress, formula", sigma_c, "GPa")
show("same, finite elements", sigma_fem, "GPa")
show("same, chain with exact geometry", sigma_chain, "GPa")
show("same in MPa, formula", 1000 * sigma_c, "MPa", 1)
show("critical force per length N_c", sigma_c * h, "GPa nm", 2)
show("ratio sigma_c/Ebar", 100 * sigma_c / Ebar, "percent", 3)
show("first odd root kb", odd_root)
show("odd-mode stress / lowest straight-mode stress", (odd_root / pi)**2)
show("buckling stress with h doubled", sigma_thick, "GPa")
show("buckling stress with b doubled", sigma_wide, "GPa")
show("fitted power of h", power_h)
show("fitted power of b", power_b)
show("half-width where straight threshold equals film stress",
     b_critical, "nm", 1)
for r, slope in slopes.items():
    show(f"small-q slope of N b^2/D for r={r:.1f}", slope, "", 3)
show("equi-biaxial minimum of N b^2/D", wavy.fun)
show("straight-mode value pi^2", pi**2)
show("equi-biaxial coefficient replacing pi^2/12", wavy.fun / 12)
show("wavenumber q b at that minimum", wavy.x, "", 3)
show("wavelength along strip", 2 * pi * b / wavy.x, "nm", 0)
show("equi-biaxial buckling stress, gap beneath film", sigma_biaxial, "GPa")
show("change from straight mode", percent(sigma_biaxial), "percent", 2)
show("equi-biaxial critical half-width at film stress, gap beneath film", b_biaxial, "nm", 1)
show("shear modulus G", shear_modulus, "GPa", 1)
show("straight threshold with shear", sigma_shear, "GPa")
show("change due to shear", percent(sigma_shear), "percent", 2)
show("substrate plane-strain modulus (round)", E_substrate, "GPa", 0)
show("edge compliance length (order of magnitude)", edge, "nm", 1)
show("straight threshold with compliant edge", sigma_edge, "GPa", 3)
show("change due to compliant edge", percent(sigma_edge), "percent", 1)
show("wavy threshold with compliant edge", sigma_both, "GPa", 3)
show("change due to both", percent(sigma_both), "percent", 1)
show("expansion mismatch (round)", mismatch * 1e6, "1e-6/K", 1)
show("temperature rise", heating, "K", 0)
show("biaxial modulus E/(1-nu)", biaxial, "GPa", 1)
show("added compression on heating", thermal_stress, "GPa", 3)
print("checks complete")
```

Printed output:

```
Young modulus E (rough, TaN): 300 GPa
Poisson ratio nu (rough): 0.25
film thickness h: 50 nm
strip half-width b: 1000 nm
equi-biaxial film compression (rough): 2.0 GPa
plane-strain modulus Ebar: 320.0 GPa
bending stiffness D: 3.3333e+06 GPa nm^3
thickness ratio h/b: 0.050
coefficient pi^2/12: 0.8225
straight-mode buckling stress, formula: 0.6580 GPa
same, finite elements: 0.6580 GPa
same, chain with exact geometry: 0.6559 GPa
same in MPa, formula: 658.0 MPa
critical force per length N_c: 32.90 GPa nm
ratio sigma_c/Ebar: 0.206 percent
first odd root kb: 4.4934
odd-mode stress / lowest straight-mode stress: 2.0457
buckling stress with h doubled: 2.6319 GPa
buckling stress with b doubled: 0.1645 GPa
fitted power of h: 2.0000
fitted power of b: -2.0000
half-width where straight threshold equals film stress: 573.6 nm
small-q slope of N b^2/D for r=0.0: 2.001
small-q slope of N b^2/D for r=0.5: 0.501
small-q slope of N b^2/D for r=1.0: -0.999
equi-biaxial minimum of N b^2/D: 9.2702
straight-mode value pi^2: 9.8696
equi-biaxial coefficient replacing pi^2/12: 0.7725
wavenumber q b at that minimum: 1.200
wavelength along strip: 5237 nm
equi-biaxial buckling stress, gap beneath film: 0.6180 GPa
change from straight mode: -6.07 percent
equi-biaxial critical half-width at film stress, gap beneath film: 555.9 nm
shear modulus G: 120.0 GPa
straight threshold with shear: 0.6537 GPa
change due to shear: -0.65 percent
substrate plane-strain modulus (round): 100 GPa
edge compliance length (order of magnitude): 40.5 nm
straight threshold with compliant edge: 0.608 GPa
change due to compliant edge: -7.6 percent
wavy threshold with compliant edge: 0.573 GPa
change due to both: -13.0 percent
expansion mismatch (round): 3.0 1e-6/K
temperature rise: 100 K
biaxial modulus E/(1-nu): 400.0 GPa
added compression on heating: 0.120 GPa
checks complete
```
